# The one-nth rule for the repulsion in an ion pair, part 1

(Sections cited here and not found follow in the second part.)

## Part I. The rule and its proof

**Theorem.** Let two ions of charges $+q$ and $-q$, a distance $r$ apart, have the energy

$$E(r)=-\frac{q^2}{r}+\frac{B}{r^n},\qquad B>0,\quad n>1. \tag{1}$$

Then $E$ has one stationary point $r_0$, which is its global minimum, and there

$$\frac{B}{r_0^n}=\frac1n\,\frac{q^2}{r_0},\qquad E(r_0)=-\frac{q^2}{r_0}\left(1-\frac1n\right). \tag{2}$$

At the equilibrium distance the repulsion cancels one $n$th of the Coulomb energy.

**Assumptions and conventions.** The ions are classical points at rest, and their charges do not change with distance. The zero of energy is the pair of ions infinitely far apart. Gaussian units are used, so $q^2$ is an energy times a length, and for singly charged ions $q^2=e^2=1.43996$ eV nm. In SI units the same quantity is $e^2/(4\pi\varepsilon_0)$.

The first term of (1) is the attraction of opposite charges. It is negative because work must be done to pull the ions apart. The second term stands for the repulsion that sets in when the electron clouds of the ions overlap. Its origin lies in quantum mechanics, but here it is described by two parameters: the strength $B$, an energy times a length to the power $n$, and the exponent $n$, a pure number that need not be an integer. Neither $\hbar$ nor the electron mass appears in (1), since whatever they determine has been absorbed in $B$ and $n$.

The condition $n>1$ makes the repulsion the stronger term at short distance and the weaker one at long distance. To see this, divide the repulsion by the size of the Coulomb energy:

$$\frac{B/r^n}{q^2/r}=\frac{B}{q^2}\,\frac{1}{r^{\,n-1}}. \tag{3}$$

For $n>1$ this ratio grows without limit as $r\to0$ and vanishes as $r\to\infty$. The energy therefore rises to $+\infty$ at small $r$ and approaches zero from below at large $r$.

### Lemma 1: the stationary point

*The derivative of (1) vanishes at one distance, given by*

$$r_0^{\,n-1}=\frac{nB}{q^2}, \tag{4}$$

*and the energy falls for $r<r_0$ and rises for $r>r_0$.*

**Proof.** The derivative of $-q^2r^{-1}$ is $+q^2r^{-2}$, because the exponent $-1$ cancels the minus sign in front. The derivative of $Br^{-n}$ is $-nBr^{-n-1}$. Hence

$$E'(r)=\frac{q^2}{r^2}-\frac{nB}{r^{n+1}}
=\frac{q^2}{r^2}\left[1-\frac{nB}{q^2}\frac{1}{r^{n-1}}\right]. \tag{5}$$

With the length defined by (4) this becomes

$$E'(r)=\frac{q^2}{r^2}\left[1-\left(\frac{r_0}{r}\right)^{n-1}\right]. \tag{6}$$

The factor in front is positive at every distance, so the bracket decides the sign. Since $n-1>0$, the power $(r_0/r)^{n-1}$ exceeds 1 when $r<r_0$, equals 1 when $r=r_0$, and is below 1 when $r>r_0$. The slope is therefore negative, zero and positive in turn. A function that falls all the way to $r_0$ and rises all the way beyond it has its global minimum at $r_0$ and no other stationary point. $\square$

### Proof of the theorem

Lemma 1 supplies the minimum. Setting the first form of (5) to zero at $r_0$ gives

$$\frac{q^2}{r_0^2}=\frac{nB}{r_0^{n+1}}. \tag{7}$$

Multiply both sides by $r_0$, which turns forces into energies:

$$\frac{q^2}{r_0}=n\,\frac{B}{r_0^{n}}. \tag{8}$$

Division by $n$ is the first statement of (2). Inserting it in (1) gives

$$E(r_0)=-\frac{q^2}{r_0}+\frac1n\frac{q^2}{r_0}
=-\frac{q^2}{r_0}\left(1-\frac1n\right), \tag{9}$$

which is the second. The bracket is positive because $n>1$, so the pair is bound. $\square$

The work needed to separate the pair into free ions, starting from rest at the minimum, is the depth

$$D=-E(r_0)=C\left(1-\frac1n\right),\qquad C=\frac{q^2}{r_0}. \tag{10}$$

**Remark: equal forces, unequal energies.** Equation (7) says that at equilibrium the attractive and repulsive forces have the same size, $F=q^2/r_0^2$. The energies differ because an energy is the work done by a force over the whole way from infinity, and the two forces die out at different rates. The attraction at distance $r$ is $F(r_0/r)^2$, and its work is

$$\int_{r_0}^{\infty}F\left(\frac{r_0}{r}\right)^2dr
=Fr_0^2\left[-\frac1r\right]_{r_0}^{\infty}=Fr_0. \tag{11}$$

The repulsion is $F(r_0/r)^{n+1}$, and its work is

$$\int_{r_0}^{\infty}F\left(\frac{r_0}{r}\right)^{n+1}dr
=Fr_0^{n+1}\left[-\frac{1}{n\,r^{n}}\right]_{r_0}^{\infty}=\frac{Fr_0}{n}. \tag{12}$$

The steeper force has the shorter reach, and its work is smaller by the factor $n$.

**Numerical illustration.** Take $q^2=e^2$, $n=5$ and $B=(1\ \text{eV})(0.25\ \text{nm})^5$. Then (4) gives

$$r_0^4=\frac{5\,(0.25)^5}{1.43996}\ \text{nm}^4=3.391\times10^{-3}\ \text{nm}^4,
\qquad r_0=0.2413\ \text{nm}.$$

The Coulomb energy there has the size $1.43996/0.2413=5.97$ eV. The repulsion is $(0.25/0.2413)^5=1.19$ eV, which is one fifth of it. Direct numerical minimisation of (1), without use of (4), gives the same distance and a ratio of 0.20000. With $B=(1\ \text{eV})(0.25\ \text{nm})^n$ the ratios found in this way for $n=2.5$, 8 and 12 are 0.40000, 0.12500 and 0.08333, in agreement with $1/n$.

**Remark: the fraction belongs to the equilibrium distance.** Equations (3) and (4) give the ratio at any distance. Since $B/q^2=r_0^{n-1}/n$,

$$\frac{B/r^n}{q^2/r}=\frac1n\left(\frac{r_0}{r}\right)^{n-1}. \tag{13}$$

A compressed pair has a larger fraction cancelled and a stretched pair a smaller one. The cancellation is complete, and the energy zero, when the right-hand side equals 1, that is, at $r=r_0\,n^{-1/(n-1)}$. This lies inside $r_0$.

### Lemma 2: the stiffness of the pair

*The second derivative at the minimum is*

$$k=E''(r_0)=(n-1)\frac{q^2}{r_0^3}. \tag{14}$$

**Proof.** Differentiate the first form of (5) once more:

$$E''(r)=-\frac{2q^2}{r^3}+\frac{n(n+1)B}{r^{n+2}}. \tag{15}$$

At $r_0$, equation (8) allows $nB/r_0^n$ to be replaced by $q^2/r_0$. The last term becomes $(n+1)q^2/r_0^3$, and

$$k=\left[-2+(n+1)\right]\frac{q^2}{r_0^3}=(n-1)\frac{q^2}{r_0^3}.\qquad\square$$

The Coulomb term alone would contribute a negative curvature. It is the steepness of the repulsion that makes the bond stiff. Solving (14) for the exponent gives

$$n=1+\frac{k\,r_0^3}{q^2}=1+\frac{k\,r_0^2}{C}. \tag{16}$$

This relation gives the theorem predictive content. The bond length and the stiffness are properties of the curve near its minimum. They fix $n$ through (16), and (10) then predicts the energy of complete separation, which was not used in finding $n$.

**Remark: limits of the exponent.** Hold $r_0$ and $q$ fixed and vary $n$. By (13) the repulsive energy is $(C/n)(r_0/r)^n$. As $n\to\infty$ it vanishes for every $r>r_0$ and diverges for every $r<r_0$, so the ions become hard spheres in contact, and $D\to C$. As $n\to1$ from above, the two terms acquire the same dependence on distance, and both $D$ and $k$ tend to zero.

At fixed $r_0$, the derivative of (10) with respect to $n$ is

$$\frac{\partial D}{\partial n}=\frac{C}{n^2}. \tag{17}$$

For large $n$ the depth depends weakly on the exponent, so a moderate error in $n$ does little harm to $D$. The repulsive energy $C/n$ itself carries the full relative error of $n$.

**Remark: where the theorem fails.** For $0<n<1$, formula (6) still holds, but $n-1$ is now negative. The bracket is then positive for $r<r_0$ and negative for $r>r_0$, so $r_0$ is a maximum. Relation (8) remains true there, but the repulsion exceeds the Coulomb energy, since $1/n>1$, and the equilibrium is unstable: the slightest displacement drives the pair away from $r_0$. For $n=1$ the energy is $(B-q^2)/r$, which has no stationary point unless $B=q^2$, when it is zero everywhere.

### Proposition: repulsion of another shape

*Let the repulsion be any smooth positive function $R(r)$ that falls with distance, and define its local exponent*

$$s(r)=-\frac{r\,R'(r)}{R(r)}=-\frac{d\ln R}{d\ln r}. \tag{18}$$

*At every stationary point $r_0$ of $-q^2/r+R(r)$,*

$$R(r_0)=\frac{1}{s(r_0)}\frac{q^2}{r_0},\qquad
E''(r_0)=\frac{q^2}{r_0^3}\left[s-1-\frac{r_0s'}{s}\right]_{r_0}. \tag{19}$$

**Proof.** Stationarity means $q^2/r_0^2+R'(r_0)=0$. By (18), $R'=-sR/r$, so $q^2/r_0^2=sR(r_0)/r_0$. Multiplication by $r_0/s$ gives the first result. For the second, differentiate $R'=-sR/r$ by the product rule:

$$R''=-\frac{s'R}{r}-\frac{sR'}{r}+\frac{sR}{r^2}
=\frac{R}{r^2}\left[-r s'+s^2+s\right], \tag{20}$$

where $R'=-sR/r$ was used again in the middle term. At $r_0$ put $R=q^2/(sr_0)$:

$$R''(r_0)=\frac{q^2}{r_0^3}\left[-\frac{r_0s'}{s}+s+1\right].$$

Adding the Coulomb part $-2q^2/r_0^3$ gives (19). $\square$

For $R=B/r^n$ the local exponent is the constant $n$, its derivative vanishes, and (19) returns the earlier results. For an exponential repulsion $R=A\,e^{-r/\rho}$, with decay length $\rho$, the derivative is $R'=-R/\rho$. Then $s=r/\rho$ and $rs'/s=1$, so that

$$\frac{R(r_0)}{q^2/r_0}=\frac{\rho}{r_0},\qquad
E''(r_0)=\frac{q^2}{r_0^3}\left(\frac{r_0}{\rho}-2\right). \tag{21}$$

A stationary point of this kind is a minimum if $r_0>2\rho$. It is then a local minimum, because an exponential stays finite at $r=0$ while the Coulomb energy falls without limit. With $A=1000$ eV and $\rho=0.030$ nm, direct minimisation gives $r_0=0.2070$ nm and a ratio of 0.1449, equal to $0.030/0.2070$.

**Remark: other charges and many ions.** For ions of charges $z_+e$ and $-z_-e$, replace $q^2$ by $z_+z_-e^2$ throughout. For a crystal whose interionic distances all scale with one length $r$, the Coulomb energy per pair of ions is $-Mq^2/r$, where $M$ is a number set by the geometry. If each repulsion follows the same inverse power, and $n>3$ so that the sum over an unlimited crystal converges, their sum also scales as $1/r^n$. The proof then applies with $q^2$ replaced by $Mq^2$, and the fraction cancelled is again $1/n$.

## Part II. A sodium chloride molecule

For ions of charges $\pm e$ at distance $r$, Part I considered $E(r)=-e^2/r+B/r^n$, with zero energy for free ions at rest. The minimum is at $r_0$, the Coulomb energy there has the size $C=e^2/r_0$, the repulsion is $C/n$, and the depth is $D=C(1-1/n)$. The second derivative $k$ at the minimum gives $n=1+kr_0^2/C$. With $x=r/r_0$ the energy takes the form

$$E=C\left[-\frac1x+\frac{1}{n\,x^n}\right]. \tag{22}$$

The example is one molecule of NaCl, as it occurs in the vapour of the heated salt. Its energy at several distances was computed by second-order Møller–Plesset theory (MP2) with frozen cores, in the def2-TZVP basis on sodium and the aug-cc-pVTZ basis on chlorine. This reference knows nothing of the two-term model. It leaves out higher electron correlation, correlation of the core electrons and relativity, and it is neither exact nor a measurement. It is also not corrected for basis-set superposition, the artificial lowering that arises when one ion borrows the basis functions of the other. For the anion this amounts to 0.011 eV at $r_0$.

### The exponent and the predicted depth

The computed curve has its minimum at $r_0=0.2402$ nm, with $k=631.3$ eV/nm², or 101.1 N/m. Therefore

$$C=\frac{1.43996}{0.2402}\ \text{eV}=5.995\ \text{eV},\qquad
kr_0^2=631.3\times(0.2402)^2\ \text{eV}=36.4\ \text{eV},$$

and the exponent is

$$n=1+\frac{36.4}{5.995}=7.07. \tag{23}$$

The theorem gives a cancelled fraction $1/n=0.141$, a repulsion of $5.995/7.07=0.85$ eV, and a depth

$$D=5.995-0.848=5.15\ \text{eV}. \tag{24}$$

The MP2 energy of the free ions lies 5.59 eV above the minimum of the molecule. This value does not change when a further set of diffuse functions is added on chlorine, but correlating the 2s and 2p electrons of sodium in the same basis raises the separation energy at this distance by 0.11 eV, to 5.70 eV. Every difference from MP2 quoted for the depth is therefore uncertain by at least 0.1 eV. The values of $r_0$ and $k$ refer to this one basis and are not converged to the digits shown. The model falls short by 0.44 eV, or 7.9 % of the MP2 depth. Two numbers taken at the bottom of the well thus give the energy of complete separation to within a tenth.

The model also describes the neighbourhood of the minimum. At 0.22 nm it puts the energy 0.179 eV above the minimum, against 0.169 eV in MP2. At 0.26 nm the values are 0.093 and 0.097 eV. The model curve is slightly too steep on the inside and slightly too flat on the outside.

At the equilibrium distance the repulsion cancels one $n$th of the Coulomb energy, and for NaCl the bond length and stiffness then predict a depth of 5.15 eV, 0.44 eV short of the MP2 value. It remains to see how the shape of the repulsion and the polarisation of the anion affect this result, and to consider the long-range laws, the motion of the nuclei and separation into atoms.
